# Critical angle and incident phonon flux at a GaN–diamond interface

**Question**

I am trying to understand how heat leaves a GaN transistor layer bonded to diamond. My exercise gives longitudinal sound speeds of 8.0 km/s in GaN and 17.5 km/s in diamond. It asks for the critical angle in the scalar acoustic model, and for the fraction of an isotropic incident phonon flux that lies inside the corresponding cone.

For the second part I divided the solid angle of the cone by that of a hemisphere, but I was told that this does not give a fraction of the flux. Why not? Does the critical angle apply in both directions? And does the answer tell me how much heat crosses the interface of a hot device?

**Answer**

The critical angle is about 27 degrees, for phonons going from GaN into diamond, and the cone holds about 21 percent of the incident flux. Your solid-angle ratio counts directions, whereas a flux also carries a factor $\cos\theta$. The 21 percent limits what can be transmitted in the scalar model; it is not the heat transmitted by a real interface.

**The critical angle**

Let GaN (medium 1) fill $z<0$ and diamond (medium 2) fill $z>0$, with a flat, static interface. Each medium is lossless and isotropic and carries one kind of wave, with $\omega=c_jk$. I use atomic units in the algebra, so $\hbar=1$ and $\omega$ is also the phonon energy. The time factor is $e^{-i\omega t}$, and $\theta$ is measured from the normal.

An incident wave varies along the interface as $e^{iqx}$, with
$$q=\frac{\omega}{c_1}\sin\theta .$$
The boundary conditions must hold at every $x$ and every $t$, so the wave in diamond has the same $q$ and the same $\omega$. Its normal wavevector then satisfies
$$k_{2z}^2=\frac{\omega^2}{c_2^2}-q^2=\frac{\omega^2}{c_1^2}\left(s^2-\sin^2\theta\right),\qquad s=\frac{c_1}{c_2}.$$
This is positive, and the wave travels away, if $\sin\theta<s$. Hence
$$\sin\theta_c=\frac{c_1}{c_2}=\frac{8.0}{17.5}=0.4571,\qquad \theta_c=27.2^\circ=0.475\ \text{rad}.$$

Above $\theta_c$, $k_{2z}=i\kappa$ and the field decays as $e^{-\kappa z}$. To see that it carries no mean energy inward, take the wave to be a pressure $p$. Newton's law, $\rho\,\partial_t v_z=-\partial_z p$, gives $v_z=k_{2z}p/(\omega\rho_2)$, so the mean normal flux is
$$\tfrac12\operatorname{Re}(p^*v_z)=\frac{|p|^2}{2\omega\rho_2}\operatorname{Re}k_{2z},$$
which vanishes for imaginary $k_{2z}$. The reflection is total.

The direction of travel matters. A wave coming from diamond at angle $\theta_2$ enters GaN at an angle given by $\sin\theta_1=s\sin\theta_2<s$. This has a real solution for every $\theta_2$, so there is no critical angle on that side. The whole diamond hemisphere is refracted into the 27-degree cone in GaN.

**Why the flux fraction is not the solid-angle fraction**

"Isotropic incident flux" means that the occupation $n(\omega)$ of the incident modes does not depend on direction. A mode carries energy $\omega n$ towards the interface at speed $c_1\cos\theta$. The flux from a small range of modes is therefore
$$dJ=\frac{d^3k}{(2\pi)^3}\,\omega n\,c_1\cos\theta .$$
Since $d^3k=k^2dk\,d\Omega$ and $k=\omega/c_1$, we have $k^2dk=\omega^2d\omega/c_1^3$, and
$$dJ=\frac{\omega^3n(\omega)}{(2\pi)^3c_1^2}\,d\omega\,\cos\theta\,d\Omega .$$
With $d\Omega=\sin\theta\,d\theta\,d\phi$, the frequency factor and the integral over $\phi$ cancel in the fraction:
$$F=\frac{\int_0^{\theta_c}\sin\theta\cos\theta\,d\theta}{\int_0^{\pi/2}\sin\theta\cos\theta\,d\theta}
=\frac{\tfrac12\sin^2\theta_c}{\tfrac12}=\sin^2\theta_c=\left(\frac{c_1}{c_2}\right)^2 .$$
For the given speeds $F=0.4571^2=0.209$, or 21 percent.

Your ratio leaves out $\cos\theta$:
$$\frac{\int_0^{\theta_c}\sin\theta\,d\theta}{\int_0^{\pi/2}\sin\theta\,d\theta}=1-\cos\theta_c=0.111 .$$
So 11 percent of the directions carry 21 percent of the flux, because phonons near the normal reach the interface at a higher rate than grazing ones. For $s\ll1$, $1-\cos\theta_c\approx s^2/2$, and the two answers differ by a factor of two. For $s\to1$ both tend to one. A direct sum over the modes of a finite box gives 20.9 percent for the flux and 11.1 percent for the directions.

There is a useful picture. Project the hemisphere of incident wavevectors onto the interface. The factor $\cos\theta$ turns surface area on the hemisphere into area on a disc of radius $k_1=\omega/c_1$. Diamond accepts tangential wavevectors up to $k_2=\omega/c_2$, so $F$ is the ratio of two disc areas, $(k_2/k_1)^2$.

This form survives isotropic dispersion. The speed in $dJ$ becomes the group speed $d\omega/dk$, which cancels against $dk$, leaving $k_1^2\cos\theta\,d\Omega\,d\omega$. At fixed $\omega$, therefore, $F=(k_2/k_1)^2$ whenever $k_2<k_1$.

**How much of the cone is transmitted?**

Inside the cone there is still partial reflection. Write the pressure as $e^{ik_{1z}z}+Re^{-ik_{1z}z}$ in GaN and $te^{ik_{2z}z}$ in diamond, leaving out the common factor $e^{i(qx-\omega t)}$. Continuity of pressure and of normal velocity at $z=0$ gives
$$1+R=t,\qquad \frac{k_{1z}}{\rho_1}(1-R)=\frac{k_{2z}}{\rho_2}t .$$
Put the first into the second and define $a=k_{2z}\rho_1/(k_{1z}\rho_2)$. Then $1-R=a(1+R)$, so $R=(1-a)/(1+a)$. The flux not reflected is transmitted:
$$T=1-R^2=\frac{4a}{(1+a)^2},\qquad a=\frac{\rho_1c_1\cos\theta_2}{\rho_2c_2\cos\theta},$$
where $k_{jz}=(\omega/c_j)\cos\theta_j$ and $\theta_1=\theta$ were used.

Take rough densities of 6.1 g/cm³ for GaN and 3.5 g/cm³ for diamond. At normal incidence $a=(6.1\times8.0)/(3.5\times17.5)=0.797$ and $T=0.987$. At the cone edge $\cos\theta_2\to0$, so $a$ and $T$ go to zero.

To average over angle, set $x=\sin^2\theta$. Then $2\sin\theta\cos\theta\,d\theta=dx$, so the incident flux is uniform in $x$ between 0 and 1. The transmitted fraction is
$$\int_0^{F}T(x)\,dx=0.183 .$$
Thus 18 percent of the incident scalar flux is transmitted, out of the 21 percent inside the cone.

For the reverse direction, take a wave from diamond at 60 degrees. It enters GaN with $\sin\theta_1=0.4571\times0.866=0.396$, so $\cos\theta_1=0.918$. With the roles of the media exchanged, $a=(61.25\times0.918)/(48.8\times0.5)=2.30$ and $T=0.84$. Solving the wave equation numerically with the same $q$ in both media, and with a gradual absorber in the far medium instead of the transmission formula, also gives 0.84.

**Shear waves change the cone**

Solids carry transverse waves too. Take rough shear speeds of 4.1 km/s in GaN and 12.8 km/s in diamond. A longitudinal wave from GaN can become a transverse wave in diamond as long as $\sin\theta<8.0/12.8$. That cone reaches 38.7 degrees and holds 39 percent of the longitudinal flux.

To find how much is transmitted, treat both solids as isotropic and perfectly bonded. In the plane of incidence, a wave with wavevector $(q,k_z)$ has displacement $\mathbf u$ along $(q,k_z)$ if longitudinal and along $(-k_z,q)$ if transverse. The tractions on the interface are
$$\sigma_{xz}=i\mu(k_zu_x+qu_z),\qquad \sigma_{zz}=i\lambda(qu_x+k_zu_z)+2i\mu k_zu_z,$$
with $\mu=\rho c_T^2$ and $\lambda=\rho c_L^2-2\mu$. Continuity of $u_x,u_z,\sigma_{xz},\sigma_{zz}$ gives four linear equations for four amplitudes: two reflected waves and two transmitted ones. The normal flux of each side's field is $-\tfrac12\operatorname{Re}\sum_i\sigma_{iz}(-i\omega u_i)^*$. Dividing the transmitted flux by the incident one gives $T$, which is again averaged uniformly over $x$.

At 30 degrees, where the scalar model reflects everything, this calculation transmits 64 percent. Averaged over angle, 30 percent of the incident longitudinal flux is transmitted, of which 9.6 percentage points come from outside the 27-degree cone. The scalar 21 percent is therefore not an upper limit for longitudinal waves at a bonded solid interface. These figures are rough. The pair 17.5 and 12.8 km/s belongs to the cube axis of diamond and, used as an isotropic solid, gives a Poisson ratio of $-0.075$, whereas polycrystalline diamond has about $+0.07$. With polycrystal-averaged or single-crystal elastic constants, the three numbers range over about 58 to 72 percent, 29 to 34 percent and 9 to 14 points, depending on the diamond face and azimuth.

Without dispersion, that is at low frequency or low temperature, longitudinal waves are also a minority of the incident flux. The expression for $dJ$ shows that, at equal frequency and occupation and without dispersion, a branch contributes in proportion to $1/c^2$. With two transverse branches, the longitudinal share is
$$\frac{8.0^{-2}}{8.0^{-2}+2\times4.1^{-2}}=0.116 .$$
The widest cone for a transverse wave from GaN has $\sin\theta=4.1/12.8$ and holds 10.3 percent of that branch's flux. Over all branches, the flux inside the widest cones is
$$0.116\times0.391+0.884\times0.103=0.136 .$$
For a smooth interface between these non-dispersive solids, no more than this 14 percent of the total incident flux can be transmitted. The equilibrium flux balance described below, summed over all three branches, tightens the limit to $(17.5^{-2}+2\times12.8^{-2})/(8.0^{-2}+2\times4.1^{-2})=0.115$. The bonded-interface calculation, extended to both transverse polarisations, transmits about 10.7 percent.

**What changes in a hot device**

Take 400 K as a rough temperature of use. The thermal energy is $k_BT=0.0345$ eV, and at that energy the linear law $\omega=ck$ is poor in GaN. A simple estimate groups neighbouring atomic planes into layers of mass $m$ and spacing $d$, assumes that each layer is rigid, and joins the layers into a chain with springs $K$:
$$m\ddot u_n=K(u_{n+1}+u_{n-1}-2u_n).$$
Inserting $u_n=e^{i(knd-\omega t)}$ gives $m\omega^2=2K(1-\cos kd)=4K\sin^2(kd/2)$. At small $k$ this must reduce to $\omega=ck$, so $c=d\sqrt{K/m}$ and
$$\omega=\frac{2c}{d}\sin\frac{kd}{2}.$$
With rough spacings of 0.26 nm in GaN and 0.18 nm in diamond, the highest energies of these chains, $2\hbar c/d$, are 0.0405 eV and 0.128 eV. The thermal energy is close to the top in GaN but far below it in diamond. Solving for $k$ at 0.0345 eV gives $k_1=7.83$ nm⁻¹ and $k_2=3.03$ nm⁻¹. If the same law is used in all directions, the scalar cone shrinks to 22.8 degrees and its flux to $(3.03/7.83)^2=0.150$, or 15 percent. The same chain law ends the transverse branches of GaN at 0.021 eV, below $k_BT$. Integrating $\omega\,n(\omega)\,k^2\,d\omega$ over each branch at 400 K then gives the longitudinal branch about 43 percent of the incident acoustic flux, so the share of 0.116 found above holds only at low temperature.

Roughness undermines the idea of a sharp angle. A height change $h$ shifts the phase of the reflected wave by $2kh\cos\theta$. For Gaussian heights of rms value $\eta$, the mean of the phase factor is $\exp(-2k^2\eta^2\cos^2\theta)$. The coherent part of the reflected flux is its square,
$$\exp(-4k^2\eta^2\cos^2\theta).$$
This phase estimate assumes gently varying heights. For $\eta=0.5$ nm and the 0.96 nm wavelength that the linear law gives at the thermal energy, it leaves about $2\times10^{-15}$ at the critical angle: in effect, no mirror-like reflection there. At that angle, half of the reflection is coherent at 0.0049 eV, far below $k_BT$. Towards grazing incidence $\cos\theta\to0$, and the same estimate gives mirror-like reflection again, but at the thermal energy only beyond about 83 degrees. That range holds under 2 percent of the flux, and there the estimate neglects shadowing.

Something of the 21 percent survives even so. Let $\tau_{12}$ and $\tau_{21}$ be the flux-averaged transmissions in the two directions at one frequency. In equilibrium the two transmitted fluxes must balance, and the incident fluxes vary as $1/c^2$, so for an interface that conserves phonon energy
$$\frac{\tau_{12}}{c_1^2}=\frac{\tau_{21}}{c_2^2}.$$
Because $\tau_{21}\le1$, it follows that $\tau_{12}\le(c_1/c_2)^2$. In the non-dispersive scalar model, roughness can redistribute directions but cannot raise the average transmission above $F$.

If scattering erases all memory of the side from which a phonon came, the chance of ending in diamond is the same from either side, so $\tau_{12}=1-\tau_{21}$. Combined with the balance above, this gives
$$\tau_{12}=\frac{c_2^{-2}}{c_1^{-2}+c_2^{-2}}=\frac{0.209}{1.209}=0.173 .$$
This diffuse value of 17 percent lies close to the 18 percent for a smooth scalar interface. For these speeds and densities, the average transmission alone would hardly tell the two pictures apart.

**Setting the exercise beside a real interface**

The speeds in your exercise are typical of the two crystals, but diamond is not isotropic. If the rough value of 18.6 km/s for the fastest direction held in all directions, with the GaN speed fixed, the scalar result would become 25.5 degrees and 18.5 percent. In a crystal the cone edge varies with azimuth and is set by the projection of the longitudinal slowness surface on the interface. For the (001), (110) and (111) faces of diamond it lies between 25.5 and 27.2 degrees, and the cone holds 19 to 20 percent of the flux. Conversion to shear waves has a larger effect: it raises the longitudinal transmission from 18 to 30 percent in the smooth-interface calculation. Real GaN-on-diamond structures can also contain a thin bonding or dielectric layer and defective material near the interface, which these estimates leave out.

So 27 degrees and 21 percent answer the scalar exercise. To predict the temperature step in a device you would also need the heat flux, the phonon spectra of all branches, their transmission and the state of the interface. The incident occupation need not be isotropic close to a small heat source either, and then the formula for $F$ does not in general give the fraction inside the cone. The numerical output below lists the main values used here.

## Computed results

```
GaN longitudinal speed: 8.0 km/s
Diamond longitudinal speed: 17.5 km/s
GaN shear speed, rough: 4.1 km/s
Diamond shear speed, rough: 12.8 km/s
GaN density, rough: 6.1 g/cm3
Diamond density, rough: 3.5 g/cm3
Speed ratio = sine of critical angle: 0.4571 (no unit)
Critical angle: 27.20 degrees
Critical angle converted: 0.4748 rad
Incident flux inside cone: 20.90 percent
Same flux from mode sum: 20.92 percent
Directions inside cone: 11.06 percent
Same directions from mode sum: 11.14 percent
Scalar transmission at normal incidence: 0.9872 (no unit)
Scalar flux transmitted: 18.32 percent
Scalar transmission, diamond to GaN at 60 deg: 0.8441 (no unit)
Elastic L transmission at 30 deg: 0.6366 (no unit)
L-to-shear critical angle: 38.68 degrees
L flux inside L-to-shear cone: 39.06 percent
Elastic L flux transmitted: 29.9 percent
Part from outside scalar cone: 9.6 percent
Shear flux inside shear cone: 10.26 percent
L share of incident flux at equal frequency: 11.6 percent
All-branch flux inside widest cones: 13.6 percent
Temperature of use, rough: 400 K
Thermal energy: 0.0345 eV
GaN layer spacing, rough: 0.26 nm
Diamond layer spacing, rough: 0.18 nm
GaN chain-model top energy: 0.0405 eV
Diamond chain-model top energy: 0.1280 eV
GaN chain wavevector at thermal energy: 7.830 1/nm
Diamond chain wavevector at thermal energy: 3.030 1/nm
Flux in cone with dispersion: 15.0 percent
Critical angle with dispersion: 22.8 degrees
Interface rms roughness, rough: 0.5 nm
GaN wavelength at thermal energy, no dispersion: 0.96 nm
Coherent reflected fraction at thermal energy: 1.9e-15 (no unit)
Energy for half-coherent reflection: 0.0049 eV
Diffuse scalar transmission: 17.3 percent
Faster diamond direction, rough: 18.6 km/s
Critical angle for faster direction: 25.5 degrees
Flux in cone for faster direction: 18.5 percent
```
